**Inversion threshold of the silicon donor line 2p0 → 1s(T2)**

When all 2p0 states are fed equally and decay only through 1s(T2), which has no other feed, the line has steady-state gain only if $\tau_u/\tau_l>g_u/g_l=2$. Here $\tau_u$ and $\tau_l$ are the lifetimes of 2p0 and 1s(T2), and $g_u=12$ and $g_l=6$ are their numbers of states including spin. The program solves rate equations for every individual state and sums the gain over state pairs, with dipole strengths from a six-valley model. It asserts that the gain changes sign at the derived threshold with and without a laser field, with a detour through 1s(E), and with branching and bypass feeds. For $\tau_l=20$ ps the numerical threshold is $\tau_u=40$ ps, and a case with $\tau_u=30$ ps absorbs although $N_u/N_l=1.5$. The program also asserts the saturation formula, the approach to the steady state and the limiting temperature. That temperature is about 23 K for the example, both from the formula and from the rate equations that include thermal return to 2p0.

## Check in Python

```python
"""Steady-state inversion of the silicon donor line 2p0 -> 1s(T2).

Result under test: if all 2p0 states are fed equally and decay only through
1s(T2), the line has steady gain only when tau_u/tau_l > g_u/g_l = 12/6 = 2.
tau_u, tau_l : lifetimes of 2p0 and 1s(T2); g : number of states with spin.
The independent road is a master equation for every single state, with the
gain summed over state pairs using dipoles from a six-valley model.
Times are in ps, rates in 1/ps, energies in meV, densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

k_meV = const.k / const.e * 1e3

# Six-valley model: valley order +x, -x, +y, -y, +z, -z.
valley_axis = np.repeat(np.eye(3), 2, axis=0)
odd = np.zeros((6, 3))
even = np.zeros((6, 3))
for a in range(3):
    odd[2*a:2*a+2, a] = np.array([1, -1]) / np.sqrt(2)
    even[2*a:2*a+2, a] = np.array([1, 1]) / np.sqrt(2)
upper_orbitals = np.hstack([odd, even])   # all six 2p0 orbitals
lower_orbitals = odd                      # 1s(T2)
# The model neglects dipole elements between valleys; within a valley the
# dipole points along the valley axis.
orbital_strength = sum(
    (upper_orbitals.T @ np.diag(valley_axis[:, q]) @ lower_orbitals)**2
    for q in range(3))
strength = np.kron(orbital_strength, np.eye(2))   # spin is conserved
coupled_orbitals = int(np.sum(orbital_strength.sum(axis=1) > 1e-12))

g = {"2p0": 2 * upper_orbitals.shape[1], "T2": 2 * lower_orbitals.shape[1],
     "A1": 2, "E": 4}
ratio_g = g["2p0"] / g["T2"]


def generator(flows, field=0.0):
    """Matrix of the state-by-state rate equations.

    flows: (source level, target level, total rate out of a source state);
    field: stimulated rate for a pair of unit dipole strength.
    """
    names = ["2p0", "T2", "A1"]
    if any("E" in flow[:2] for flow in flows):
        names.append("E")
    place, start = {}, 0
    for name in names:
        place[name] = slice(start, start + g[name])
        start += g[name]
    K = np.zeros((start, start))
    for source, target, rate in flows:
        K[place[target], place[source]] += rate / g[target]
    K[place["T2"], place["2p0"]] += field * strength.T
    K[place["2p0"], place["T2"]] += field * strength
    K -= np.diag(K.sum(axis=0))
    return K, place


def steady(flows, field=0.0):
    """Steady level populations (total 1) and summed gain."""
    K, place = generator(flows, field)
    A = K.copy()
    A[-1] = 1.0
    b = np.zeros(len(K))
    b[-1] = 1.0
    f = np.linalg.solve(A, b)
    gain = np.sum(strength * (f[place["2p0"]][:, None]
                              - f[place["T2"]][None, :]))
    return {name: f[s].sum() for name, s in place.items()}, gain


def thermal_reverse(source, target, rate, gap, T):
    """Upward flow that balances a downward flow in equilibrium."""
    return (target, source,
            rate * g[source] / g[target] * np.exp(-gap / (k_meV * T)))


# Example: rough Si:P binding energies and round model parameters.
bind_u, bind_l, bind_g = 11.5, 34.0, 46.0
tau_u, tau_l = 200.0, 20.0
pump = 1e8 * 1e-12
N_g = 3e15
T_lattice = 5.0
photon = bind_l - bind_u
gap = bind_g - bind_l


def basic(tu):
    return [("A1", "2p0", pump), ("2p0", "T2", 1/tu), ("T2", "A1", 1/tau_l)]


def threshold(make_flows, field=0.0):
    return brentq(lambda tu: steady(make_flows(tu), field)[1], 2.0, 400.0,
                  xtol=1e-9)


# Threshold without and with a laser field.
assert coupled_orbitals == 3
root_dark = threshold(basic)
root_field = threshold(basic, field=0.1)
assert abs(root_dark / (ratio_g * tau_l) - 1) < 1e-6
assert abs(root_field / (ratio_g * tau_l) - 1) < 1e-6

# Populations and saturation of the occupation difference.
pop, gain = steady(basic(tau_u))
assert abs(pop["2p0"] / pop["T2"] / (tau_u / tau_l) - 1) < 1e-9
field = 0.01
pop_f, gain_f = steady(basic(tau_u), field)
feed_f = pump * pop_f["A1"]
D_formula = (feed_f * (tau_u/g["2p0"] - tau_l/g["T2"])
             / (1 + field * tau_u))
D_numeric = gain_f / strength.sum()
assert abs(D_numeric / D_formula - 1) < 1e-8
assert abs(pop_f["T2"] / (feed_f * tau_l) - 1) < 1e-8

# Larger upper population, yet absorption.
tau_bad = 30.0
pop_bad, gain_bad = steady(basic(tau_bad))
assert pop_bad["2p0"] > pop_bad["T2"] and gain_bad < 0 < gain

# Incomplete branching and a feed that bypasses 2p0.
beta, bypass = 0.8, 0.3


def branched(tu):
    return [("A1", "2p0", pump), ("A1", "T2", bypass * pump),
            ("2p0", "T2", beta/tu), ("2p0", "A1", (1 - beta)/tu),
            ("T2", "A1", 1/tau_l)]


root_branched = threshold(branched)
formula_branched = ratio_g * tau_l * (beta + bypass)
assert abs(root_branched / formula_branched - 1) < 1e-6
bypass_limit = tau_u / (ratio_g * tau_l) - 1


def bypass_gain(s):
    return steady(basic(tau_u) + [("A1", "T2", s * pump)])[1]


assert abs(brentq(bypass_gain, 0, 20) / bypass_limit - 1) < 1e-6

# Detour through 1s(E), about 1 meV above T2, with thermal exchange.


def detour(tu):
    return [("A1", "2p0", pump), ("2p0", "E", 1/tu), ("E", "T2", 1/5.0),
            thermal_reverse("E", "T2", 1/5.0, 1.0, T_lattice),
            ("T2", "A1", 1/tau_l)]


root_detour = threshold(detour)
assert abs(root_detour / (ratio_g * tau_l) - 1) < 1e-6

# Thermal filling; the numerical side also has the return T2 -> 2p0.


def warm_gain(T):
    return steady(basic(tau_u)
                  + [thermal_reverse("T2", "A1", 1/tau_l, gap, T),
                     thermal_reverse("2p0", "T2", 1/tau_u, photon, T)])[1]


weighted_time = tau_u/g["2p0"] - tau_l/g["T2"]
T_formula = gap / (k_meV * np.log(1/(g["A1"] * pump * weighted_time)))
T_numeric = brentq(warm_gain, 10, 60)
# The formula omits the return to 2p0, a relative effect far below 1e-3.
assert abs(T_numeric / T_formula - 1) < 1e-3

# Approach to the steady state after switching on the pump.
K, place = generator(basic(tau_u))
initial = np.zeros(len(K))
initial[place["A1"]] = 1 / g["A1"]
t_on = 5 * tau_u
reached = (expm(K * t_on) @ initial)[place["2p0"]].sum() / pop["2p0"]
assert 0.98 < reached < 1.01

# Densities for the stated ground-state donor density.
feed = pump * 1e12 * N_g
N_u = N_g * pop["2p0"] / pop["A1"]
N_l = N_g * pop["T2"] / pop["A1"]
assert abs(N_u / (feed * tau_u * 1e-12) - 1) < 1e-8
N_thermal = N_g * g["T2"]/g["A1"] * np.exp(-gap/(k_meV * T_lattice))
frequency = photon * 1e-3 * const.e / const.h
wavelength = const.c / frequency

print(f"2p0 states, 1s(T2) states, 1s(A1) states: "
      f"{g['2p0']}, {g['T2']}, {g['A1']}")
print(f"2p0 orbitals coupled to 1s(T2) in the model: {coupled_orbitals} of 6")
print(f"degeneracy ratio g_u/g_l: {ratio_g:.1f}")
print(f"rough binding 2p0, 1s(T2), 1s(A1): "
      f"{bind_u:.1f}, {bind_l:.1f}, {bind_g:.1f} meV")
print(f"photon energy: {photon:.1f} meV")
print(f"laser frequency: {frequency*1e-12:.2f} THz")
print(f"vacuum wavelength: {wavelength*1e6:.1f} um")
print(f"lifetime 2p0: {tau_u:.0f} ps")
print(f"lifetime 1s(T2): {tau_l:.0f} ps")
print(f"pump rate per ground-state donor: {pump*1e12:.1e} 1/s")
print(f"ground-state donor density: {N_g:.1e} cm^-3")
print(f"feed rate R: {feed:.1e} cm^-3 s^-1")
print(f"N_u: {N_u:.2e} cm^-3")
print(f"N_l: {N_l:.2e} cm^-3")
print(f"N_u/N_l: {N_u/N_l:.2f}")
print(f"N_u/g_u: {N_u/g['2p0']:.2e} cm^-3")
print(f"N_l/g_l: {N_l/g['T2']:.2e} cm^-3")
print(f"N_u - (g_u/g_l) N_l: {N_u-ratio_g*N_l:.2e} cm^-3")
print(f"threshold 2p0 lifetime, no field (numerical): {root_dark:.3f} ps")
print(f"threshold 2p0 lifetime, with field (numerical): {root_field:.3f} ps")
print(f"threshold with 1s(E) detour (numerical): {root_detour:.3f} ps")
print(f"margin tau_u/threshold: {tau_u/root_dark:.2f}")
print(f"test field rate W: {field*1e12:.1e} 1/s")
print(f"occupation difference with field, numerical: {D_numeric:.4e}")
print(f"occupation difference with field, formula: {D_formula:.4e}")
print(f"counterexample 2p0 lifetime: {tau_bad:.0f} ps")
print(f"counterexample N_u/N_l: {pop_bad['2p0']/pop_bad['T2']:.2f}")
print(f"counterexample mean f_u - f_l: {gain_bad/strength.sum():.2e}")
print(f"branching beta, bypass s in test: {beta:.1f}, {bypass:.1f}")
print(f"threshold with branching and bypass, numerical: "
      f"{root_branched:.3f} ps")
print(f"threshold with branching and bypass, formula: "
      f"{formula_branched:.3f} ps")
print(f"largest bypass s for example (beta = 1): {bypass_limit:.2f}")
print(f"lattice temperature: {T_lattice:.1f} K")
print(f"thermal 1s(T2) density at that temperature: {N_thermal:.1e} cm^-3")
print(f"gap 1s(A1) to 1s(T2): {gap:.1f} meV")
print(f"limiting temperature, formula: {T_formula:.2f} K")
print(f"limiting temperature, numerical: {T_numeric:.2f} K")
print(f"pump time for steady-state check: {t_on:.0f} ps")
print(f"fraction of steady N_u reached by then: {reached:.4f}")
print("OK")
```

Output:

```
2p0 states, 1s(T2) states, 1s(A1) states: 12, 6, 2
2p0 orbitals coupled to 1s(T2) in the model: 3 of 6
degeneracy ratio g_u/g_l: 2.0
rough binding 2p0, 1s(T2), 1s(A1): 11.5, 34.0, 46.0 meV
photon energy: 22.5 meV
laser frequency: 5.44 THz
vacuum wavelength: 55.1 um
lifetime 2p0: 200 ps
lifetime 1s(T2): 20 ps
pump rate per ground-state donor: 1.0e+08 1/s
ground-state donor density: 3.0e+15 cm^-3
feed rate R: 3.0e+23 cm^-3 s^-1
N_u: 6.00e+13 cm^-3
N_l: 6.00e+12 cm^-3
N_u/N_l: 10.00
N_u/g_u: 5.00e+12 cm^-3
N_l/g_l: 1.00e+12 cm^-3
N_u - (g_u/g_l) N_l: 4.80e+13 cm^-3
threshold 2p0 lifetime, no field (numerical): 40.000 ps
threshold 2p0 lifetime, with field (numerical): 40.000 ps
threshold with 1s(E) detour (numerical): 40.000 ps
margin tau_u/threshold: 5.00
test field rate W: 1.0e+10 1/s
occupation difference with field, numerical: 4.3716e-04
occupation difference with field, formula: 4.3716e-04
counterexample 2p0 lifetime: 30 ps
counterexample N_u/N_l: 1.50
counterexample mean f_u - f_l: -8.29e-05
branching beta, bypass s in test: 0.8, 0.3
threshold with branching and bypass, numerical: 44.000 ps
threshold with branching and bypass, formula: 44.000 ps
largest bypass s for example (beta = 1): 4.00
lattice temperature: 5.0 K
thermal 1s(T2) density at that temperature: 7.2e+03 cm^-3
gap 1s(A1) to 1s(T2): 12.0 meV
limiting temperature, formula: 23.50 K
limiting temperature, numerical: 23.50 K
pump time for steady-state check: 1000 ps
fraction of steady N_u reached by then: 0.9940
OK
```
